# Longitudinal–Transverse Phonon Splitting from Born Charges and the Macroscopic Field

## Definitions and conventions

A crystal cell of volume \(\Omega\) contains ions \(\kappa\) of mass \(M_\kappa\) at positions \(\boldsymbol\tau_\kappa\). A phonon displaces the ion in cell \(\mathbf R\) by

\[
\mathbf u_\kappa\,e^{i\mathbf q\cdot(\mathbf R+\boldsymbol\tau_\kappa)-i\omega t},\qquad \mathbf q=q\hat{\mathbf q}.
\]

Greek letters \(\alpha,\beta,\gamma\) label Cartesian components, and \(e>0\) is the elementary charge. SI equations are used. The macroscopic field \(\mathbf E\) is the part of the electric field that varies with the phonon wavelength; variations within a cell are averaged out.

The Born effective charge is the polarization response to an ion displacement at zero macroscopic field:

\[
Z_{\kappa,\alpha\beta}=\frac{\Omega}{e}\left.\frac{\partial P_\alpha}{\partial u_{\kappa\beta}}\right|_{\mathbf E=0}.
\]

Its first index belongs to polarization and its second to displacement. Thus \((\hat{\mathbf q}\cdot Z_\kappa)_\beta=\sum_\alpha\hat q_\alpha Z_{\kappa,\alpha\beta}\). The relative permittivity with ions held fixed is \(\varepsilon^\infty\), a symmetric tensor.

The assumptions are:

1. The crystal is a three-dimensional insulator, and its ions move harmonically.
2. Electrons follow the ions without delay, so \(\varepsilon^\infty\) is constant at phonon frequencies.
3. At fixed macroscopic field, the response coefficients vary smoothly with \(\mathbf q\).
4. The wavevector satisfies \(\sqrt{\varepsilon}\,\omega/c\ll q\ll1/a\), where \(a\) is a lattice length and \(\varepsilon\) a typical permittivity.
5. The zero-field optical modes are stable, and \(\hat{\mathbf q}\cdot\varepsilon^\infty\cdot\hat{\mathbf q}>0\).

Let \(D^0\) be the zone-centre dynamical matrix at \(\mathbf E=0\), with eigenvalues \(\omega_m^2\) and real orthonormal eigenvectors \(e_m\). Define

\[
g=\frac{e^2}{\varepsilon_0\Omega},\quad
\eta=\hat{\mathbf q}\cdot\varepsilon^\infty\cdot\hat{\mathbf q},\quad
w_{\kappa\beta}=\frac{(\hat{\mathbf q}\cdot Z_\kappa)_\beta}{\sqrt{M_\kappa}},\quad
\mathbf p_m=\sum_\kappa\frac{Z_\kappa\mathbf e_{m,\kappa}}{\sqrt{M_\kappa}}.
\]

The vector \(\mathbf p_m\) is the mode dipole. These definitions give \(w\cdot e_m=\hat{\mathbf q}\cdot\mathbf p_m\).

## Theorem

Under these assumptions, the leading small-\(q\) dynamical matrix is

\[
D(\hat{\mathbf q})=D^0+\frac g\eta\,ww^T. \tag{1}
\]

Its spectrum has three properties.

**(a)** A mode with \(\hat{\mathbf q}\cdot\mathbf p_m=0\) keeps its zero-field frequency.

**(b)** The remaining frequencies solve \(\hat{\mathbf q}\cdot\varepsilon(\omega)\cdot\hat{\mathbf q}=0\), where

\[
\varepsilon(\omega)=\varepsilon^\infty+g\sum_m\frac{\mathbf p_m\mathbf p_m^T}{\omega_m^2-\omega^2}. \tag{2}
\]

**(c)** The products over optical modes obey

\[
\prod_m\frac{\omega_m^2(\hat{\mathbf q})}{\omega_m^2}
=\frac{\hat{\mathbf q}\cdot\varepsilon(0)\cdot\hat{\mathbf q}}
{\hat{\mathbf q}\cdot\varepsilon^\infty\cdot\hat{\mathbf q}}, \tag{3}
\]

with \(\varepsilon(0)\) taken at fixed strain. The sum in (2) runs over optical modes only, because a rigid translation has \(\mathbf p_m=0\).

The Born charges, masses and mode pattern together set the projected dipole \(\hat{\mathbf q}\cdot\mathbf p_m\), which selects the modes that feel the field. A mode can have no dipole even when every ion has a nonzero Born charge. The size of the splitting also depends on electronic screening and the cell volume.

## Lemma 1: one energy gives both force and polarization

To second order, the energy per cell whose independent variables are displacement and macroscopic field is

\[
F=\frac12u^T\Phi^0u-e\mathbf E\cdot\sum_\kappa Z_\kappa\mathbf u_\kappa
-\frac{\varepsilon_0\Omega}{2}\mathbf E\cdot(\varepsilon^\infty-1)\cdot\mathbf E.
\]

Here \(\Phi^0\) is the zero-field force-constant matrix. The polarization is \(\mathbf P=-\Omega^{-1}\partial F/\partial\mathbf E\), and the force is \(-\partial F/\partial\mathbf u_\kappa\) at fixed \(\mathbf E\). Hence

\[
\mathbf P=\frac e\Omega\sum_\kappa Z_\kappa\mathbf u_\kappa
+\varepsilon_0(\varepsilon^\infty-1)\mathbf E,\qquad
\mathbf F_\kappa=-(\Phi^0u)_\kappa+eZ_\kappa^T\mathbf E. \tag{4}
\]

The same mixed derivative of \(F\) appears in both results, which is why the force contains the transpose of the charge tensor.

A rigid translation of a neutral cell produces no polarization, so \(\sum_\kappa Z_\kappa=0\). It also produces no zero-field restoring force.

## Lemma 2: the phonon field is longitudinal

For a plane wave without free current, Maxwell's equations give

\[
\mathbf q\times(\mathbf q\times\mathbf E)
=-\frac{\omega^2}{c^2\varepsilon_0}\mathbf D,\qquad \mathbf q\cdot\mathbf D=0.
\]

The left side equals \(-q^2\mathbf E_T\), where \(\mathbf E_T\) is the part of \(\mathbf E\) perpendicular to \(\mathbf q\). Thus

\[
\mathbf E_T=\frac{\omega^2}{c^2q^2}\frac{\mathbf D}{\varepsilon_0}.
\]

This part is negligible under assumption 4, leaving \(\mathbf E=\hat{\mathbf q}E_L\). Since \(\mathbf D=\varepsilon_0\mathbf E+\mathbf P\), the first part of (4) gives

\[
0=\hat{\mathbf q}\cdot\mathbf D
=\varepsilon_0\eta E_L+\frac e\Omega\sum_\kappa\hat{\mathbf q}\cdot Z_\kappa\mathbf u_\kappa,
\]

and therefore

\[
E_L=-\frac{e}{\varepsilon_0\Omega\eta}\sum_\kappa\hat{\mathbf q}\cdot Z_\kappa\mathbf u_\kappa. \tag{5}
\]

The minus sign means that the field opposes the longitudinal ionic polarization. Electronic polarization reduces this field through \(\eta\).

## Proof of the matrix formula

Harmonic motion has \(\mathbf F_\kappa=-M_\kappa\omega^2\mathbf u_\kappa\). Substituting (5) into the force in (4) gives

\[
M_\kappa\omega^2u_{\kappa\beta}
=(\Phi^0u)_{\kappa\beta}
+\frac g\eta(\hat{\mathbf q}\cdot Z_\kappa)_\beta
\sum_{\kappa'\gamma}(\hat{\mathbf q}\cdot Z_{\kappa'})_\gamma u_{\kappa'\gamma}.
\]

The force contained \(+eZ_\kappa^T\mathbf E\); moving it to the other side and using the minus sign in (5) makes the added term positive. Set \(v_{\kappa\beta}=\sqrt{M_\kappa}\,u_{\kappa\beta}\) and divide by \(\sqrt{M_\kappa}\). The result is \(\omega^2v=[D^0+(g/\eta)ww^T]v\), which is (1).

The added matrix depends on the direction of \(\mathbf q\) but not on its length. Approaching \(q=0\) from different directions can therefore give different limits. A rigid translation has \(v_{\kappa\beta}=\sqrt{M_\kappa}\,t_\beta\), and \(w\cdot v=\hat{\mathbf q}\cdot\sum_\kappa Z_\kappa\mathbf t=0\), so the acoustic frequencies still vanish in the limit.

If every ion sits at an inversion centre, inversion maps each sublattice onto itself and requires \(D(-\mathbf q)=D(\mathbf q)\) in the phase convention above. The first correction to (1) is then of order \(q^2\). Without this symmetry, terms linear in \(q\) can occur in the matrix.

## Proof of the spectral properties

Write \(v=\sum_m a_me_m\), \(w_m=\hat{\mathbf q}\cdot\mathbf p_m\) and \(S=\sum_nw_na_n\). The eigenvalue equation becomes

\[
(\omega_m^2-\omega^2)a_m+\frac g\eta w_mS=0. \tag{6}
\]

If \(w_m=0\), then \(e_m\) itself is an eigenvector with unchanged frequency, which proves (a). In a degenerate zero-field set, rotate the basis so that at most one member has \(w_m\ne0\).

For a coupled mode \(S\ne0\). Solve (6) for \(a_m\), multiply by \(w_m\) and sum:

\[
S=-\frac g\eta S\sum_m\frac{w_m^2}{\omega_m^2-\omega^2}.
\]

Division by \(S\) and multiplication by \(\eta\) give

\[
f(\omega^2)\equiv\eta+g\sum_m\frac{w_m^2}{\omega_m^2-\omega^2}=0. \tag{7}
\]

To identify \(f\), drive the ions with a prescribed field. Equation (4) then gives \((\omega_m^2-\omega^2)a_m=e\mathbf p_m\cdot\mathbf E\). The ionic polarization is

\[
\frac e\Omega\sum_m\mathbf p_ma_m
=\frac{e^2}{\Omega}\sum_m\frac{\mathbf p_m(\mathbf p_m\cdot\mathbf E)}{\omega_m^2-\omega^2}.
\]

Written as a tensor acting on \(\varepsilon_0\mathbf E\), this is the ionic part of the permittivity; adding \(\varepsilon^\infty\) yields (2). Thus \(f=\hat{\mathbf q}\cdot\varepsilon(\omega)\cdot\hat{\mathbf q}\), proving (b).

As a function of \(\omega^2\), \(f\) has positive slope away from its poles. It has one zero between successive coupled poles and one above the highest pole, where it rises from \(-\infty\) to \(\eta\). Each new eigenvalue consequently lies between its old value and the next old one, except that the highest has no upper neighbour.

Let \(\Lambda_j\) be these zeros and \(\lambda_j\) the coupled poles. Matching poles, zeros and the limit at large \(\omega^2\) gives

\[
f(\omega^2)=\eta\prod_j\frac{\Lambda_j-\omega^2}{\lambda_j-\omega^2}.
\]

At \(\omega=0\) this is (3), because uncoupled optical modes contribute factors of one. This completes the proof. \(\square\)

## Microscopic test

The formula can be compared with a calculation that does not introduce a macroscopic field. Three charged, polarizable ions are placed at inversion centres of a triclinic lattice and joined by springs. Ewald sums give their electrostatic interactions at finite \(q\). The model uses \(e=4\pi\varepsilon_0=1\); its parameters are in the numerical output.

At \(q=0.001\), the largest matrix-element error of (1) is \(1.6\times10^{-5}\). Omitting the field term gives an error of 11.7, and contracting \(\hat{\mathbf q}\) with the displacement index instead gives 1.27. These are absolute errors in reduced squared frequency. The error falls by a factor of 4.000 when \(q\) is halved from 0.04 to 0.02, as expected for a quadratic correction.

The lowest optical frequency rises from 4.215 to 5.030. The product of squared-frequency ratios is 1.60037, equal at this precision to the independently calculated permittivity ratio. When \(\mathbf q\) is perpendicular to the highest mode's dipole, that mode remains at 14.2188.

## Corollary: two rigid sublattices

Suppose the crystal has one cation and one anion per formula unit, all cations are alike, all anions are alike, and the polar modes move all cations together against all anions. (Other stoichiometries, such as fluorite, need the general formula (1).) Let \(V\) be the volume per formula unit, \(\mu\) the reduced mass of one cation and one anion, \(\mathbf r\) their relative displacement, and \(Z\) the symmetric cation charge tensor. The anion tensor is \(-Z\). Subtracting the two accelerations leaves

\[
\omega^2\mathbf r=W\mathbf r-\frac e\mu Z\mathbf E,
\]

where \(W\) contains the squared zero-field frequencies. With \(\mathbf E=-\hat{\mathbf q}\,e(\hat{\mathbf q}\cdot Z\mathbf r)/(\varepsilon_0V\eta)\), this becomes

\[
\omega^2\mathbf r=\left[W+\frac{G}{\eta}(Z\hat{\mathbf q})(Z\hat{\mathbf q})^T\right]\mathbf r,
\qquad G=\frac{e^2}{\varepsilon_0V\mu}. \tag{8}
\]

For isotropic tensors, the projection along \(\hat{\mathbf q}\) gives

\[
\omega_{LO}^2=\omega_{TO}^2+\frac{e^2Z^2}{\varepsilon_0\varepsilon^\infty V\mu},
\]

while the two perpendicular modes stay at \(\omega_{TO}\).

In wurtzite, symmetry supplies the rigid pattern. The threefold symmetry separates motion along the \(c\) axis from basal motion. The twofold screw operation exchanges the two atoms of each species; a displacement pattern that transforms as a vector must move both equally.

## Example: an aluminium nitride film

Aluminium nitride can serve as an insulating heat spreader. The inputs below are rough typical values, not results of this calculation:

| Quantity | Basal | Along \(c\) |
|---|---:|---:|
| TO energy (meV) | 83 | 76 |
| Al Born charge (\(e\)) | 2.5 | 2.7 |
| \(\varepsilon^\infty\) | 4.2 | 4.4 |

With \(V=0.02086\ \mathrm{nm^3}\) and \(\mu=9.222\) u, \(\hbar^2G=3932.8\ \mathrm{meV^2}\). For basal propagation,

\[
\hbar\omega_{LO}=\sqrt{83^2+\frac{3932.8(2.5)^2}{4.2}}\ \mathrm{meV}=112.9\ \mathrm{meV}.
\]

Along \(c\), the corresponding value is

\[
\sqrt{76^2+\frac{3932.8(2.7)^2}{4.4}}\ \mathrm{meV}=110.9\ \mathrm{meV}.
\]

Setting \(\varepsilon^\infty=1\), with the other inputs fixed, would raise the basal LO energy to 177 meV. Electronic screening is thus a large part of the answer.

At \(45^\circ\), \(\eta=(4.2+4.4)/2=4.3\). In the plane containing \(c\) and \(\mathbf q\), the matrix in (8), multiplied by \(\hbar^2\), is

\[
\begin{pmatrix}9747&3087\\3087&9110\end{pmatrix}\mathrm{meV^2}.
\]

Its eigenvalues are

\[
\frac{9747+9110}{2}\pm
\sqrt{\left(\frac{9747-9110}{2}\right)^2+3087^2},
\]

in meV², giving 79.5 and 111.9 meV. The third mode, polarized perpendicular to this plane, remains at 83 meV. The upper eigenvector has \(r_z/r_x=(111.94^2-9747)/3087=0.90\), so it points about \(42^\circ\) from the basal plane. It is close to longitudinal, but not parallel to \(\mathbf q\).

Two limits explain the mixing. If the field term is much larger than the difference between the entries of \(W\), the upper mode follows \(Z\hat{\mathbf q}\), and the lower follows the perpendicular direction. At \(45^\circ\) the latter gives the leading estimate

\[
\sqrt{\frac{2.7^2(83^2)+2.5^2(76^2)}{2.7^2+2.5^2}}\ \mathrm{meV}=79.8\ \mathrm{meV},
\]

close to 79.5 meV. In the opposite limit, the large anisotropy of \(W\) keeps both modes near the crystal axes, and the field mainly shifts their frequencies.

A 1 pm relative displacement of the two sublattices in a basal longitudinal wave produces a field of magnitude \(eZr/(\varepsilon_0\varepsilon^\infty V)=5.2\) MV/cm. At 400 K, the Bose occupation \([\exp(\hbar\omega/k_BT)-1]^{-1}\) is 0.099 for the basal TO mode and 0.039 for the LO mode. The splitting therefore changes thermal occupation as well as energy.

## Conditions in real films

Measured AlN longitudinal energies are roughly 110 meV, similar to the model values. This agreement is not a precision test because the inputs are rough. For example, increasing the basal Born charge by \(0.1e\), with the other inputs fixed, raises the LO energy by about 2 meV. Real films also contain strain, defects and misoriented grains. A size estimate follows if the frequency is assumed to depend on strain only through the volume. With a rough Grüneisen parameter of 1.2 and bulk modulus of 200 GPa, and with the film treated as elastically isotropic, 1 GPa of biaxial tension then lowers the basal LO energy by about 0.5 meV. On the same assumption, a volume expansion of \(1.3\times10^{-5}\) per kelvin lowers it by about 0.2 meV from 300 to 400 K; the separate intrinsic anharmonic shift is not calculated. If the energy of the LO mode decays with a rough lifetime of 0.5 ps, its full linewidth at half maximum is 1.3 meV.

The electrostatic limit fails at sufficiently small \(q\). For an isotropic transverse wave, Maxwell's equations give \(c^2q^2=\omega^2\varepsilon(\omega)\). As \(q\to0\), the lower branch becomes light with \(\omega=cq/\sqrt{\varepsilon(0)}\), while the upper branch reaches \(\varepsilon(\omega)=0\), the LO frequency. In an anisotropic crystal, Maxwell's equations at \(q=0\) and nonzero frequency require \(\varepsilon(\omega)\mathbf E=0\), which contains no direction of \(\mathbf q\). Retardation thus removes the directional jump at \(q=0\). In the example the crossover is near \(0.0012\ \mathrm{nm^{-1}}\). At \(q=0.5\ \mathrm{nm^{-1}}\), retardation lowers the basal TO energy by only \(1\times10^{-4}\) meV.

At that same \(q\), a nearest-neighbour chain with a period of 0.25 nm suggests an LO reduction of 0.05 meV from dispersion. This is a size estimate, not an AlN dispersion calculation. If the anisotropy of the permittivity is ignored, the coupling between surfaces of a film of thickness \(t=50\) nm contains \(e^{-qt}=1.4\times10^{-11}\) for in-plane \(\mathbf q\); in that isotropic picture the bulk treatment needs reconsideration when \(qt\) is no longer large. Anisotropy changes this near the LO energy. In a film with \(c\) along its normal, just below the basal LO energy \(\varepsilon_{xx}<0<\varepsilon_{zz}\), so \(\varepsilon_{xx}q^2+\varepsilon_{zz}k_z^2=0\) has a real \(k_z\). The field is then a standing wave across the film with \(k_z\approx\pi/t\), which tilts the wavevector by about \(7^\circ\) and lowers the highest mode by about 0.03 meV. This shift falls roughly as \(1/(qt)^2\), not exponentially. Mobile carriers add another screening response. For \(10^{16}\ \mathrm{cm^{-3}}\) carriers of mass \(0.3m_e\), a uniform, collisionless response raises the long-wavelength LO energy by 0.02 meV. This estimate needs \(\hbar^2q^2/2m\) and \(\hbar q\sqrt{k_BT/m}\) to be small against \(\hbar\omega_{LO}\). At \(q=0.5\ \mathrm{nm^{-1}}\) and 400 K they are 32 and 47 meV, so there the carrier response depends on \(q\) and also damps the mode, and 0.02 meV gives only the order of magnitude.

Finally, (3) uses permittivity at fixed strain. The model gives 9.36 along \(c\). If the film can expand along \(c\) but not laterally, zero normal stress makes the strain \(e_{33}E/C_{33}\). The added permittivity is \(e_{33}^2/(\varepsilon_0C_{33})=0.65\) for rough values \(e_{33}=1.5\ \mathrm{C/m^2}\) and \(C_{33}=390\) GPa, about 7% of the fixed-strain value. This slow elastic contribution must not be inserted into the optical-mode product.

## Table of computed values

```
MODEL, reduced units
lattice vector a: 1.00 0.00 0.00
lattice vector b: 0.15 1.10 0.00
lattice vector c: 0.10 -0.20 1.40
ion 1 fractional position: 0.0 0.0 0.0
ion 2 fractional position: 0.5 0.5 0.5
ion 3 fractional position: 0.5 0.5 0.0
ion charges: 2.0 -1.2 -0.8
polarizabilities: 0.030 0.040 0.035
masses: 3.0 1.0 1.5
springs radial, isotropic: 20, 6; bond cutoff 1.1
q direction: 0.5488 -0.3293 0.7683; q = 0.001
zero-field optical frequencies: 4.2154 7.3825 7.5130 10.6769 11.5264 14.2188
Ewald optical frequencies: 5.0302 7.4077 7.5348 10.7749 11.5474 14.8161
formula optical frequencies: 5.0302 7.4077 7.5348 10.7749 11.5474 14.8161
largest matrix error, formula: 1.63e-05
largest matrix error, indices swapped: 1.27e+00
largest matrix error, no field term: 1.17e+01
error ratio, q=0.04 to q=0.02: 4.000
mode product ratio: 1.600369
permittivity ratio: 1.600369
top mode, zero field and q normal to dipole: 14.218827, 14.218827
AlN, rough inputs; pairs are basal, c axis
a, c: 0.311, 0.498 nm
Al, N masses: 26.98, 14.01 u; reduced 9.222 u
TO energies: 83.0 76.0 meV
Born charges of Al: 2.5 2.7 e
high-frequency permittivity: 4.2 4.4
volume per formula unit: 0.02086 nm^3
hbar^2 e^2/(eps0 V mu): 3932.8 meV^2
45 deg matrix xx, zz, xz: 9747.1, 9109.7, 3086.8 meV^2
q at 0 deg from c, two modes: 83.00 110.87 meV
q at 30 deg from c, two modes: 81.27 111.43 meV
q at 45 deg from c, two modes: 79.53 111.94 meV
q at 60 deg from c, two modes: 77.78 112.43 meV
q at 90 deg from c, two modes: 76.00 112.88 meV
basal LO without electronic screening: 177.39 meV
fixed-strain static permittivity: 7.768 9.364
45 deg mode product ratio: 1.9921
field magnitude for 1 pm basal shift: 5.164 MV/cm
400 K occupation, basal TO, LO: 0.0989 0.0393
q: 0.5 /nm; light crossover: 0.00117 /nm
retardation lowers basal TO by: 1.05e-04 meV
chain dispersion lowers LO by: 0.0492 meV
film 50 nm; surface factor exp(-qt): 1.39e-11
carriers 1e+16 /cm^3, mass 0.3 m_e: LO rise 0.0223 meV
LO lifetime 0.5 ps: width 1.32 meV
Gruneisen 1.2, volume expansion 1.3e-05 /K
expansion, 300 to 400 K, lowers LO by: 0.176 meV
biaxial tension 1.0 GPa, bulk modulus 200 GPa: LO drop 0.452 meV
e33 1.5 C/m^2, C33 390 GPa: added c-axis permittivity 0.652
```
